# Fitting Drude reflectivity: why infrared data fix only density over mass

The normal-incidence reflectivity of a thick doped semiconductor, described by a Drude model, determines three numbers: the background permittivity $b$, the scattering rate $g$, and

$$A=\frac{ne^2}{\varepsilon_0 m}.$$

The carrier density $n$ and the conductivity mass $m$ enter only through $n/m$. In the variables $(\ln n,\ln m,\ln g,\ln b)$ the Jacobian of the reflectivity therefore has the null vector $u=(1,1,0,0)$, and it has no other. A sound fit uses $(\ln A,\ln g,\ln b)$ and separates $n$ from $m$ afterwards with a datum that changes along $u$, such as a Hall density.

## The model and its hidden symmetry

Assume a bare, nonmagnetic, cubic crystal, thick enough that no light returns from the back, with $b>1$ and $g>0$ independent of frequency. Fields vary as $e^{-i\omega t}$. For an electron of charge $-e$, Newton's equation with friction gives

$$-i\omega m v=-eE-mgv\quad\Rightarrow\quad v=-\frac{eE}{m(g-i\omega)} .$$

The current density $-nev$ equals $\sigma E$ with

$$\sigma=\frac{ne^2}{m(g-i\omega)}=\frac{\varepsilon_0A}{g-i\omega}.$$

In Ampère's law the current adds to the displacement term: $\sigma E-i\omega\varepsilon_0bE=-i\omega\varepsilon_0\varepsilon E$. Hence $\varepsilon=b+i\sigma/(\varepsilon_0\omega)$. Since $i/(g-i\omega)=-1/(\omega+ig)$,

$$\varepsilon=b-\frac{A}{\omega(\omega+ig)} .$$

At the surface, continuity of the electric and magnetic fields requires $1+r=t$ and $1-r=Nt$, where $r$ and $t$ are the reflected and transmitted amplitudes and $N=\sqrt\varepsilon$. Eliminating $t$ gives $r=(1-N)/(1+N)$. With $\rho=-r$,

$$R=|\rho|^2,\qquad \rho=\frac{N-1}{N+1}.$$

Doubling both $n$ and $m$ leaves $A$, and so the whole spectrum, unchanged. Twice as many electrons, each twice as heavy, carry the same current at the same $g$.

## What the naive fit does

Suppose one nevertheless fits $q=(\ln n,\ln m,\ln g,\ln b)$ to data $y$. Logarithms keep the parameters positive and turn errors into relative errors. A Levenberg-Marquardt step $\delta$ with identity damping $\lambda>0$ solves

$$(J^TJ+\lambda I)\,\delta=J^T(y-R),\qquad J_{ij}=\partial R_i/\partial q_j .$$

The damping makes the matrix invertible even though $J$ is rank deficient, so the algorithm raises no alarm. Multiply from the left by $u^T$. Because $Ju=0$, also $u^TJ^T=0$, and what remains is

$$\lambda\,u^T\delta=0\quad\Rightarrow\quad \delta_{\ln n}+\delta_{\ln m}=0 .$$

Every step conserves the product $nm$. The data fix $Q=n/m$, the starting guess fixes $P=n_{\rm start}m_{\rm start}$, and the fit ends at

$$n=\sqrt{PQ},\qquad m=\sqrt{P/Q}.$$

The "fitted mass" is thus a function of the guess. With other coordinates or another damping matrix the product $nm$ need not be conserved, but the data still leave the position along $u$ undetermined.

The worked example below shows this on a single noisy spectrum, for which $Q=1.935\times10^{20}$ cm$^{-3}$ per free-electron mass $m_0$:

| start $n$ (cm$^{-3}$), $m$ ($m_0$) | end $n$ (cm$^{-3}$), $m$ ($m_0$) |
|---|---|
| $1.5\times10^{19}$, 0.1 | $1.70\times10^{19}$, 0.088 |
| $1.0\times10^{20}$, 0.5 | $9.84\times10^{19}$, 0.508 |
| $5.0\times10^{20}$, 2.0 | $4.40\times10^{20}$, 2.273 |

In the first row $P=1.5\times10^{18}$, so $m=\sqrt{1.5\times10^{18}/1.935\times10^{20}}=0.088$. All three fits have the same rms misfit, 0.00189. Goodness of fit cannot choose between masses that differ by a factor of 26.

## The Jacobian of the repaired fit

The repair is to fit $p=(\ln A,\ln g,\ln b)$. From $d\rho/dN=2/(N+1)^2$ and $dN/d\varepsilon=1/(2N)$,

$$\frac{d\rho}{d\varepsilon}=\frac{1}{N(N+1)^2},\qquad
\frac{\partial R}{\partial p_j}=2\,\mathrm{Re}\!\left[\rho^*\frac{1}{N(N+1)^2}\frac{\partial\varepsilon}{\partial p_j}\right].$$

The second relation follows from $d(\rho\rho^*)=\rho^*d\rho+\rho\,d\rho^*$. The permittivity derivatives are

$$\frac{\partial\varepsilon}{\partial\ln A}=-\frac{A}{\omega(\omega+ig)},\qquad
\frac{\partial\varepsilon}{\partial\ln g}=\frac{iAg}{\omega(\omega+ig)^2},\qquad
\frac{\partial\varepsilon}{\partial\ln b}=b .$$

The middle one carries a plus sign because $\partial(\omega+ig)^{-1}/\partial g=-i(\omega+ig)^{-2}$ meets the minus sign in front of $A$.

Since $\ln A=\ln n-\ln m+\text{const}$, the chain rule gives

$$\frac{\partial R}{\partial\ln n}=\frac{\partial R}{\partial\ln A}=-\frac{\partial R}{\partial\ln m}.$$

The two columns are opposite, which is the statement $Ju=0$.

## Is anything else lost?

The repair would be incomplete if $A$, $g$ and $b$ could also imitate one another. To exclude this, expand at high frequency:

$$\frac{1}{\omega(\omega+ig)}=\frac1{\omega^2}\left(1-\frac{ig}{\omega}-\frac{g^2}{\omega^2}+\dots\right).$$

Thus $\mathrm{Re}\,\varepsilon=b-A/\omega^2+Ag^2/\omega^4+O(\omega^{-6})$, while $\mathrm{Im}\,\varepsilon=Ag/\omega^3+O(\omega^{-5})$. Replacing $\varepsilon$ by $\varepsilon^*$ does not change $R$, so $R$ is even in $\mathrm{Im}\,\varepsilon$, whose effect begins at $\omega^{-6}$. Let $R_0(b)=[(\sqrt b-1)/(\sqrt b+1)]^2$ be the lossless reflectivity. A Taylor expansion about $b$ gives

$$R=R_0-\frac{R_0'A}{\omega^2}+\frac{R_0'Ag^2+\tfrac12R_0''A^2}{\omega^4}+O(\omega^{-6}),$$

$$R_0'=\frac{2(\sqrt b-1)}{\sqrt b(\sqrt b+1)^3}>0 .$$

For $b=4$, $A=1$, $g=0.3$ in a common frequency unit, the remainder between $\omega=20$ and $40$ falls with the power 6.001, as it should.

The constant term fixes $b$, because $R_0$ increases for $b>1$. The condition is needed: $b$ and $1/b$ have equal $R_0$. The $\omega^{-2}$ term then fixes $A$, and the $\omega^{-4}$ term fixes $g^2$, hence $g>0$.

A measurement covers a finite interval, but this suffices for noiseless data. For $\omega>0$,

$$\mathrm{Im}\,\varepsilon=\frac{Ag}{\omega(\omega^2+g^2)}>0,$$

so $N$ avoids the branch cut and $N+1$ cannot vanish. $R$ is then a real-analytic function of $\omega$, and two such functions that agree on an open interval agree for all $\omega>0$.

The same ordering covers the Jacobian. Suppose $c_A\partial_{\ln A}R+c_g\partial_{\ln g}R+c_b\partial_{\ln b}R=0$ on an interval. The constant term gives $c_b\,bR_0'=0$, so $c_b=0$. The next gives $c_AAR_0'=0$, and the third $2c_gAg^2R_0'=0$. The three derivative functions are linearly independent, so $u$ is the only null direction. On a finite grid the rank has to be checked from singular values.

## The fit on a silicon example

The sample is $n$-type silicon at 300 K with $n=5\times10^{19}$ cm$^{-3}$. Its rough typical parameters are a mobility of 100 cm$^2$/(V s), $b=11.7$, and valley masses $m_l=0.92\,m_0$ and $m_t=0.19\,m_0$. Averaging the inverse mass over the valley axes gives

$$m=\frac{3}{1/0.92+2/0.19}\,m_0=0.2583\,m_0 .$$

Quoted as wavenumbers $\omega/(2\pi c)$, the model has $\sqrt A=4167$ cm$^{-1}$ and $g=e/(m\mu)=361.5$ cm$^{-1}$, where $\mu$ is the mobility. The synthetic spectrum has 131 points from 400 to 3000 cm$^{-1}$, with independent Gaussian noise of standard deviation $s=0.002$ in $R$.

For these parameters, differentiating $R$ numerically with respect to the four logarithms gives singular values 6.34, 1.53, 0.93 and $5\times10^{-11}$. The last is zero analytically; its printed size is numerical error. The other three lie within a factor of seven, and even the smallest is hundreds of times the noise of 0.002, so this window determines $A$, $g$ and $b$ well.

A starting point can be read from the spectrum. At weak damping the reflectivity vanishes where $\varepsilon=1$, that is, at $\omega_{\min}^2=A/(b-1)$. At the upper end of the window, neglecting the free-carrier term altogether, $N=\sqrt b$ and $\sqrt R=(N-1)/(N+1)$, so

$$b_{\rm start}=\left(\frac{1+\sqrt R}{1-\sqrt R}\right)^2,\qquad A_{\rm start}=(b_{\rm start}-1)\,\omega_{\min}^2,$$

and $g_{\rm start}=0.3\,\omega_{\min}$ is a rough choice. These rules are crude here. The noiseless minimum is at 1366 cm$^{-1}$ with $R=0.13$, against 1274 cm$^{-1}$ from the weak-damping formula. The start $b=9.76$ is low because free carriers still reduce $\varepsilon$ at 3000 cm$^{-1}$.

Levenberg-Marquardt steps follow, with $\lambda$ divided by ten after a step that lowers the squared misfit and multiplied by ten after one that does not. They lead to

$$\sqrt A=4166.5\ \text{cm}^{-1},\quad g=361.2\ \text{cm}^{-1},\quad b=11.697 .$$

For small noise $\eta$ the fitted parameters shift by $(J^TJ)^{-1}J^T\eta$, where $J$ is now the three-column Jacobian. With $\langle\eta\eta^T\rangle=s^2I$, the covariance is

$$C=s^2(J^TJ)^{-1}J^TJ(J^TJ)^{-1}=s^2(J^TJ)^{-1}.$$

It predicts relative standard errors of 0.13%, 0.21% and 0.11% for $A$, $g$ and $b$. The scatter of 400 fits to fresh noise is 0.13%, 0.20% and 0.12%.

Formal identifiability does not guarantee useful precision. With the same noise and point spacing but only the part of the window from 2000 cm$^{-1}$ upward, the predicted errors become 13%, 89% and 1.8%. The rate $g$ suffers most because $R$ responds much more weakly to $\ln g$ than to $\ln A$ or $\ln b$ there. The expansion gives the trend, since $g$ first appears at order $\omega^{-4}$, but higher orders still contribute noticeably at these frequencies. An 89% error from a linearized formula should not be read as an accurate interval. Here even a rate near zero fits within the noise, whereas three times the true rate does not, so the data give little more than an upper bound on $g$. The window should include the plasma edge.

## Which extra measurement helps

A new datum separates $n$ from $m$ if its logarithmic gradient has a nonzero product with $u$. In the order $(\ln n,\ln m,\ln g,\ln b)$:

- The dc conductivity $ne^2/(mg)$ has gradient $(1,-1,-1,0)$, and the product is $0$. It equals $\varepsilon_0A/g$, which the optical fit already supplies.
- An independently measured drift mobility $e/(mg)$ has gradient $(0,-1,-1,0)$, and the product is $-1$.
- The Hall coefficient, of magnitude $r_H/(ne)$ with a known factor $r_H$, has gradient $(-1,0,0,0)$, and the product is $-1$.

For the example the rank is 3 with reflectivity alone, 3 with the conductivity added, and 4 with either the mobility or the Hall coefficient. A known mass also works. If mobility replaces $g$ as a fit parameter, then $\ln g=\text{const}-\ln m-\ln\mu$, and the null vector becomes $(1,1,-1,0)$. Freezing $\mu$ at an assumed value therefore yields a definite mass, but that mass comes from the assumption.

Write $n_H=n/r_H$ for the density obtained by setting $r_H=1$. The Hall datum brings one new number for one undetermined direction, so it is matched without disturbing $A$. From $\ln m=\ln n-\ln A+\text{const}$, with independent errors,

$$\mathrm{var}(\ln m)=\mathrm{var}(\ln n_H)+\mathrm{var}(\ln A).$$

A 3% Hall error gives $\sqrt{3^2+0.13^2}\,\%=3.0\%$ for $m$. Better optical data would hardly improve the mass.

## The Hall factor is the next trap

Take $B$ along a cube axis $z$, weak, with one scattering time $\tau=1/g$ and carriers of charge $q_c$. In a valley with masses $m_x,m_y$,

$$\frac{m_xv_x}{\tau}=q_c(E_x+v_yB),\qquad \frac{m_yv_y}{\tau}=q_c(E_y-v_xB).$$

Inserting the zero-field velocities into the magnetic terms gives, to first order in $B$,

$$v_x=\frac{q_c\tau}{m_x}E_x+\frac{q_c^2\tau^2B}{m_xm_y}E_y,\qquad
v_y=\frac{q_c\tau}{m_y}E_y-\frac{q_c^2\tau^2B}{m_xm_y}E_x .$$

Averaging over the three valley axes, $\sigma_{xx}=\sigma_{yy}=nq_c^2\tau\langle1/m_x\rangle$ and $\sigma_{xy}=-\sigma_{yx}=nq_c^3\tau^2B\langle1/(m_xm_y)\rangle$. Zero transverse current requires $E_y=(\sigma_{xy}/\sigma_{xx})E_x$, while $J_x=\sigma_{xx}E_x$ to this order. Therefore

$$\frac{E_y}{J_xB}=\frac{\sigma_{xy}}{\sigma_{xx}^2B}=\frac{r_H}{nq_c},\qquad
r_H=\frac{\tfrac13\left(\frac{2}{m_lm_t}+\frac1{m_t^2}\right)}{\tfrac19\left(\frac1{m_l}+\frac2{m_t}\right)^2}=\frac{3K(K+2)}{(2K+1)^2},$$

where $K=m_l/m_t$. Spherical valleys, $K=1$, give $r_H=1$. Here $K=4.84$ and $r_H=0.871$.

The simulated Hall density is $5\times10^{19}/0.871=5.74\times10^{19}$ cm$^{-3}$. Taken at face value it gives $m=5.74\times10^{19}/1.935\times10^{20}=0.297\,m_0$, which is 15% too high, as is the density. The infrared fit gives no warning, because this common error lies along $u$. Applying $r_H$ returns $0.258\,m_0$; this only shows consistency, since the same factor generated the datum.

If $\tau$ depends on energy, $\sigma_{xx}$ contains $\langle\tau\rangle$ and $\sigma_{xy}$ contains $\langle\tau^2\rangle$, which multiplies $r_H$ by $\langle\tau^2\rangle/\langle\tau\rangle^2$. For $\tau\propto E^{3/2}$, a strong dependence associated with ionized impurities, this factor is 1.58 here and the total is 1.37. The two cases, 0.87 and 1.37, lie on opposite sides of one. They are illustrations, not bounds.

## Against a real wafer

The example is in the regime of heavily doped, low-resistivity silicon wafers. The assumption most at risk is the constant scattering rate. The Fermi level is 32 meV above the band edge and $k_BT$ is 26 meV, so carriers of many energies contribute. The photon energies also exceed the mean transport energy of 85 meV over most of the window. Refitting altered noiseless spectra with the same three-parameter model gives these shifts from the input values:

| alteration | $A$, or $n/m$ | $g$ | rms misfit |
|---|---|---|---|
| $\tau\propto E^{3/2}$ | −9% | +23% | 0.006 |
| $g$ falls with frequency | +21% | −63% | 0.030 |
| background dispersion | +0.3% | −0.02% | 0.0003 |
| $R$ scale 1% high | +1.4% | −2.4% | 0.0013 |

The first row keeps the transport average $\langle\tau\rangle$ equal to the inverse of the input $g$. The second row uses the causal toy form $g/(1-i\omega/\Gamma)$, with $\hbar\Gamma$ equal to the mean transport energy. The third uses a rough interband energy of 4 eV. The first two misfits exceed the noise of 0.002 and would show in the residuals. The calibration error leaves a smooth misfit below the noise, which is easy to overlook unless one looks for slow trends in the residuals, yet its shift of $A$ is eleven times the statistical error. The 0.13% is thus a precision within the model, not an accuracy for a wafer.

The mass also needs interpretation. For a nonparabolic band $E(1+\alpha E)=\hbar^2k^2/2m$, differentiation gives the velocity $\hbar k/[m(1+2\alpha E)]$. With a rough $\alpha=0.5$ eV$^{-1}$, the mass at the mean transport energy is about 8% above its band-edge value.

The largest penetration depth in the window is 7 µm, so a wafer hundreds of micrometres thick is opaque, while a submicrometre photonic device layer needs a thin-film model. That model contains the same $\varepsilon$, so $n$ and $m$ remain inseparable there. Surface oxide and absorption between conduction bands are left out. The complete figures are in the numerical output.

## Computed results

```
density n = 5.00e+19 cm^-3, temperature = 300 K
valley masses = 0.92, 0.19 m0
conductivity mass m = 0.2583 m0
mobility = 100 cm^2/(V s), background b = 11.7
plasma wavenumber sqrt(A) = 4166.7 cm^-1
scattering rate g = 361.5 cm^-1
true n/m = 1.9355e+20 cm^-3 per m0
window 400-3000 cm^-1, 131 points, noise 0.002
R at window ends = 0.8265, 0.2661
R minimum = 0.1298 at 1365.5 cm^-1
weak-damping minimum formula = 1273.8 cm^-1
order of series remainder = 6.001 (expected 6)
singular values, 4 parameters: 6.343e+00 1.526e+00 9.302e-01 5.303e-11
start sqrt(A), g (cm^-1), b: 4025.0, 408.0, 9.759
fit sqrt(A), g (cm^-1), b: 4166.5, 361.2, 11.697
fit n/m = 1.9354e+20 cm^-3 per m0, rms misfit = 0.00189
predicted errors of A, g, b (%): [0.129 0.208 0.112]
scatter of 400 fits, A, g, b (%): [0.134 0.196 0.115]
errors, window from 2000 cm^-1 (%): [12.75 88.64  1.82]
start n=1.5e+19 cm^-3, m=0.1 m0 -> n=1.704e+19, m=0.0880, rms 0.00189
start n=1.0e+20 cm^-3, m=0.5 m0 -> n=9.837e+19, m=0.5083, rms 0.00189
start n=5.0e+20 cm^-3, m=2.0 m0 -> n=4.399e+20, m=2.2731, rms 0.00189
rank: R alone 3; + dc conductivity 3; + mobility 4; + Hall 4
Hall factor of valleys = 0.8707
simulated Hall density = 5.743e+19 cm^-3, error 3 %
mass with Hall factor set to 1 = 0.2967 m0
mass with valley Hall factor = 0.2583 m0
error of m with Hall datum = 3.003 %
kT = 25.85 meV
Fermi level above band edge = 31.8 meV
mean transport energy = 84.8 meV
Hall energy factor for tau ~ E^1.5 = 1.578
Hall factor, valleys times energy = 1.374
interband energy used for dispersion = 4.0 eV
bias of fitted A (same as n/m), g, b in %, and rms misfit:
  tau ~ E^1.5: -9.19, 23.17, 0.50; 0.00632
  rate falls with freq.: 20.51, -62.63, 3.81; 0.02983
  background dispersion: 0.34, -0.02, 0.52; 0.00033
  R scale 1 % high: 1.43, -2.44, 1.53; 0.00128
nonparabolicity = 0.5 /eV, mass rise = 8.5 %
largest penetration depth in window = 7.25 um
```
